**Wrinkling of a compressed elastic scale on a deep viscous substrate**

The program tests the growth rate $s(k)=(Nk-Dk^3)/(2\eta)$, for which the fastest-growing wavelength is $\sqrt3$ times the shortest unstable one. Here $k$ is the wavenumber, $N$ the compressive force per width, $D$ the bending stiffness of the scale and $\eta$ the viscosity of the substrate. It solves the Stokes equations by Chebyshev collocation and asserts the normal and shear responses of a deep layer, together with the wavelength ratios $\sqrt{3/2}$ for a shallow layer and $\sqrt3$ for a deep one. It also solves prestressed plane-strain elasticity through the scale and asserts that the cutoff, the peak and the peak rate agree with the plate formulas within 1 %, 1 % and 2 %. The elastic wavelength ratio is 1.73767 at the example's stress and extrapolates to 1.73205 at zero stress; the program asserts this limit and the first-order size of the correction. A further assertion shows that a scale with a relaxing bending moment grows at half the elastic cutoff wavelength, where an elastic scale is stable. For a 1 µm alumina scale at 1 GPa, the output gives wavelengths of 34.95 µm and 60.54 µm and an e-folding time of 2.41 h. It also gives estimates of neglected effects, the largest being an 18.5 % loss of stress through stretching of the part.

## Numerical verification

```python
# Result under test: a compressed elastic scale on a deep incompressible viscous
# substrate wrinkles at rate s(k) = (N k - D k^3)/(2 eta), so that the
# fastest-growing wavelength is sqrt(3) times the shortest unstable wavelength.
# k: wavenumber; N = stress*h: compressive force per width; h: scale thickness;
# D = Ebar h^3/12: bending stiffness; Ebar = E/(1-nu^2); eta: substrate viscosity.
import numpy as np
from numpy.polynomial import chebyshev as cheb
from scipy import constants as const
from scipy.optimize import brentq


def peak(rate, low, high, step=3e-3):
    """Wavenumber of the maximum, from a symmetric difference of the rate."""
    return brentq(lambda k: rate(k*(1 + step)) - rate(k*(1 - step)),
                  low, high, xtol=1e-13*high, rtol=1e-12)


# ---- Stokes flow in a layer of unit depth and unit viscosity, rigid base ----
n_cheb = 32
d_matrix = np.zeros((n_cheb, n_cheb))
d_matrix[:-1] = 2*cheb.chebder(np.eye(n_cheb))


def derivative_rows(y, order):
    return (cheb.chebvander(np.atleast_1d(y), n_cheb - 1)
            @ np.linalg.matrix_power(d_matrix, order))


inner = np.cos(np.pi*(np.arange(n_cheb - 4) + 0.5)/(n_cheb - 4))
R0, R2, R4 = (derivative_rows(inner, m) for m in (0, 2, 4))
top = [derivative_rows(1.0, m) for m in range(4)]
base = [derivative_rows(-1.0, m) for m in range(2)]


def surface_stress(q, w_top, u_top):
    """Normal and shear stress amplitudes for surface velocities
    w = w_top cos(qx), u = u_top sin(qx)."""
    matrix = np.vstack([R4 - 2*q**2*R2 + q**4*R0, top[0], top[1], *base])
    rhs = np.zeros(n_cheb)
    rhs[-4], rhs[-3] = w_top, -q*u_top
    coef = np.linalg.solve(matrix, rhs)
    W, W1, W2, W3 = [(row @ coef)[0] for row in top]
    pressure = (W3 - q**2*W1)/q**2
    return -pressure + 2*W1, -(W2/q + q*W)


q_deep = 12.0
normal_w, shear_w = surface_stress(q_deep, 1.0, 0.0)
normal_u, shear_u = surface_stress(q_deep, 0.0, 1.0)
response = np.array([normal_w, shear_w, normal_u, shear_u])/q_deep
assert np.allclose(response, [2, 0, 0, 2], atol=1e-4)


def depth_ratio(depth):
    """Fastest / shortest unstable wavelength; depth in units of 1/k_c."""
    def rate(k):
        return (k**2 - k**4)/surface_stress(k*depth, 1.0, 0.0)[0]
    return 1/peak(rate, 0.4, 0.95)


depths = [0.1, 1.0, 3.0, 10.0, 30.0]
ratios = [depth_ratio(d) for d in depths]
assert abs(ratios[0] - np.sqrt(1.5)) < 3e-3
assert abs(ratios[-1] - np.sqrt(3)) < 5e-4

# ---- Prestressed plane-strain elasticity through the scale, no plate theory ----
gauss_x, gauss_w = np.polynomial.legendre.leggauss(12)
zeta, weight = (gauss_x + 1)/2, gauss_w/2
degree = 6
P = np.vander(zeta, degree + 1, increasing=True)
dP = np.zeros_like(P)
dP[:, 1:] = P[:, :-1]*np.arange(1, degree + 1)
Z = np.zeros_like(P)


def elastic_rate(x, strain, nu):
    """s*eta/Ebar for x = k h and strain = stress/Ebar."""
    young = 1 - nu**2
    mu = young/(2*(1 + nu))
    lame = young*nu/((1 + nu)*(1 - 2*nu))
    U, W = np.hstack([P, Z]), np.hstack([Z, P])
    exx, ezz = x*U, np.hstack([Z, dP])
    gxz = np.hstack([dP, -x*P])

    def integral(a, b):
        return a.T @ (weight[:, None]*b)
    K = ((lame + 2*mu)*(integral(exx, exx) + integral(ezz, ezz))
         + lame*(integral(exx, ezz) + integral(ezz, exx))
         + mu*integral(gxz, gxz)
         - strain*x**2*(integral(U, U) + integral(W, W)))
    b = [0, degree + 1]                       # displacements of the bottom face
    i = [j for j in range(2*degree + 2) if j not in b]
    S = K[np.ix_(b, b)] - K[np.ix_(b, i)] @ np.linalg.solve(
        K[np.ix_(i, i)], K[np.ix_(i, b)])
    return -np.linalg.eigvalsh((S + S.T)/2)[0]/(2*x)


def elastic_summary(strain, nu):
    guess = np.sqrt(12*strain)

    def rate(x):
        return elastic_rate(x, strain, nu)
    x_cut = brentq(rate, 0.8*guess, 1.2*guess, xtol=1e-13)
    x_peak = peak(rate, 0.4*guess, 0.8*guess)
    return x_cut, x_peak, rate(x_peak)


# ---- Worked example: alumina scale on weak FeCrAl near 1000 C, rough values ----
um, GPa, MPa, hour = const.micro, const.giga, const.mega, const.hour
h, E, nu, stress = 1.0*um, 350*GPa, 0.24, 1.0*GPa
eta, half_thickness = 3e11, 25e-3
Ebar = E/(1 - nu**2)
D, N = Ebar*h**3/12, stress*h
k_c, k_m = np.sqrt(N/D), np.sqrt(N/(3*D))
lam_c, lam_m = 2*np.pi/k_c, 2*np.pi/k_m
s_m = N*k_m/(3*eta)


def plate_rate(k):
    return (N*k - D*k**3)/(2*eta)


strain = stress/Ebar
x_cut, x_peak, top_rate = elastic_summary(strain, nu)
full_ratio = x_cut/x_peak
assert abs(x_cut/(k_c*h) - 1) < 0.01
assert abs(x_peak/(k_m*h) - 1) < 0.01
assert abs(top_rate*Ebar/eta/s_m - 1) < 0.02
quarter = elastic_summary(strain/4, nu)
quarter_ratio = quarter[0]/quarter[1]
limit_ratio = (4*quarter_ratio - full_ratio)/3
assert abs(limit_ratio - np.sqrt(3)) < 5e-4
# The departure from sqrt(3) must be of first order in stress/Ebar.
order_check = (full_ratio - np.sqrt(3))/(quarter_ratio - np.sqrt(3))
assert 3.2 < order_check < 4.8

a_start, a_end = 20e-9, 200e-9
t_grow = np.log(a_end/a_start)/s_m
gain_double = np.exp(plate_rate(k_m/2)*t_grow)

# ---- Neglected effects ----
# Stretching of the part: each half-thickness carries the force of one scale.
stretch_rate = (stress*h/half_thickness)/(6*eta)
relax_rate = stretch_rate/(stress*(1 - nu)/E)
stress_loss = 1 - np.exp(-relax_rate*t_grow)
thickness_equal = half_thickness*relax_rate/s_m

# Creep of the scale: bending moment relaxes, N is held up by continued growth.
eta_scale = 1e16
tau_scale = 4*eta_scale/Ebar


def creeping_rate(k):
    drag = 2*eta*k
    w_row = np.array([N*k**2/drag, -k**2*D*k**2/drag])   # moment in units D k^2
    m_row = w_row + np.array([0, -1/tau_scale])
    return np.linalg.eigvals(np.array([w_row, m_row])).real.max()


k_creep = peak(creeping_rate, 0.3*k_c, 1.5*k_c)
assert plate_rate(2*k_c) < 0 < creeping_rate(2*k_c)

time_one_micron = 50*hour                  # parabolic growth to thickness h
thickening = np.sqrt(1 + t_grow/time_one_micron) - 1
shear_substrate = 40*GPa
substrate_memory = s_m*eta/shear_substrate
tension = 1.5
slope_relief = Ebar*(k_m*a_end)**2/4/stress
flow_stress = 2*eta*k_m*s_m*a_end

print("INPUTS (rough values, alumina on weak FeCrAl, about 1000 C)")
print(f"scale thickness h = {h/um:.2f} um")
print(f"Young modulus E = {E/GPa:.0f} GPa, Poisson ratio = {nu:.2f}")
print(f"compressive stress = {stress/GPa:.2f} GPa")
print(f"substrate viscosity = {eta:.1e} Pa s")
print(f"uniaxial creep rate at 10 MPa = {10*MPa/(3*eta):.2e} 1/s")
print(f"half-thickness of part = {half_thickness*1e3:.0f} mm")
print("MAIN RESULTS")
print(f"plane-strain modulus Ebar = {Ebar/GPa:.1f} GPa")
print(f"stress/Ebar = {strain:.3e}")
print(f"bending stiffness D = {D:.3e} N m")
print(f"force per width N = {N:.1f} N/m")
print(f"k_c = {k_c*um:.4f} 1/um, k_m = {k_m*um:.4f} 1/um")
print(f"k_m h = {k_m*h:.4f}")
print(f"shortest unstable wavelength = {lam_c/um:.2f} um")
print(f"fastest-growing wavelength = {lam_m/um:.2f} um")
print(f"ratio = {lam_m/lam_c:.5f}")
print(f"peak growth rate = {s_m:.3e} 1/s")
print(f"e-folding time = {1/s_m/hour:.2f} h")
print(f"ripple amplitude: {a_start*1e9:.0f} nm to {a_end*1e9:.0f} nm")
print(f"time for this growth = {t_grow/hour:.2f} h")
print(f"gain at twice lambda_m in that time = {gain_double:.2f}")
print("CHECKS")
print("Stokes stress/(eta k v), normal and shear, deep layer:")
print(f"  vertical motion: {abs(response[0]):.5f}, {abs(response[1]):.5f}")
print(f"  tangential motion: {abs(response[2]):.5f}, {abs(response[3]):.5f}")
for d, r in zip(depths, ratios):
    print(f"wavelength ratio at k_c*depth = {d:.1f}: {r:.4f}")
print(f"full elasticity: lambda_c = {2*np.pi*h/x_cut/um:.2f} um")
print(f"full elasticity: lambda_m = {2*np.pi*h/x_peak/um:.2f} um")
print(f"full elasticity: peak rate = {top_rate*Ebar/eta:.3e} 1/s")
print(f"full elasticity: ratio = {full_ratio:.5f}")
print(f"same at a quarter of the stress = {quarter_ratio:.5f}")
print(f"extrapolated to zero stress = {limit_ratio:.5f}")
print("NEGLECTED EFFECTS")
print(f"stress lost by stretching of part = {100*stress_loss:.1f} %")
print(f"half-thickness for equal rates = {thickness_equal*1e3:.2f} mm")
print(f"scale viscosity (rough) = {eta_scale:.1e} Pa s")
print(f"scale relaxation time = {tau_scale/hour:.1f} h")
print(f"lambda_m with creeping scale = {2*np.pi/k_creep/um:.2f} um")
print(f"its peak rate = {creeping_rate(k_creep):.3e} 1/s")
print(f"its rate at half lambda_c = {creeping_rate(2*k_c):.2e} 1/s")
print(f"time to grow first {h/um:.0f} um (rough) = {time_one_micron/hour:.0f} h")
print(f"scale thickening during growth = {100*thickening:.1f} %")
print(f"substrate shear modulus (rough) = {shear_substrate/GPa:.0f} GPa")
print(f"substrate elasticity, s*eta/G = {substrate_memory:.1e}")
print(f"surface tension (rough) = {tension:.1f} N/m, /N = {tension/N:.1e}")
print(f"stress relieved by final slope = {100*slope_relief:.1f} %")
print(f"substrate normal stress at end = {flow_stress/MPa:.2f} MPa")
print("OK")
```

It prints:

```
INPUTS (rough values, alumina on weak FeCrAl, about 1000 C)
scale thickness h = 1.00 um
Young modulus E = 350 GPa, Poisson ratio = 0.24
compressive stress = 1.00 GPa
substrate viscosity = 3.0e+11 Pa s
uniaxial creep rate at 10 MPa = 1.11e-05 1/s
half-thickness of part = 25 mm
MAIN RESULTS
plane-strain modulus Ebar = 371.4 GPa
stress/Ebar = 2.693e-03
bending stiffness D = 3.095e-08 N m
force per width N = 1000.0 N/m
k_c = 0.1798 1/um, k_m = 0.1038 1/um
k_m h = 0.1038
shortest unstable wavelength = 34.95 um
fastest-growing wavelength = 60.54 um
ratio = 1.73205
peak growth rate = 1.153e-04 1/s
e-folding time = 2.41 h
ripple amplitude: 20 nm to 200 nm
time for this growth = 5.55 h
gain at twice lambda_m in that time = 4.87
CHECKS
Stokes stress/(eta k v), normal and shear, deep layer:
  vertical motion: 2.00000, 0.00000
  tangential motion: 0.00000, 2.00000
wavelength ratio at k_c*depth = 0.1: 1.2249
wavelength ratio at k_c*depth = 1.0: 1.2396
wavelength ratio at k_c*depth = 3.0: 1.3725
wavelength ratio at k_c*depth = 10.0: 1.7239
wavelength ratio at k_c*depth = 30.0: 1.7321
full elasticity: lambda_c = 34.76 um
full elasticity: lambda_m = 60.41 um
full elasticity: peak rate = 1.154e-04 1/s
full elasticity: ratio = 1.73767
same at a quarter of the stress = 1.73345
extrapolated to zero stress = 1.73205
NEGLECTED EFFECTS
stress lost by stretching of part = 18.5 %
half-thickness for equal rates = 2.22 mm
scale viscosity (rough) = 1.0e+16 Pa s
scale relaxation time = 29.9 h
lambda_m with creeping scale = 58.32 um
its peak rate = 1.197e-04 1/s
its rate at half lambda_c = 3.07e-06 1/s
time to grow first 1 um (rough) = 50 h
scale thickening during growth = 5.4 %
substrate shear modulus (rough) = 40 GPa
substrate elasticity, s*eta/G = 8.6e-04
surface tension (rough) = 1.5 N/m, /N = 1.5e-03
stress relieved by final slope = 4.0 %
substrate normal stress at end = 1.44 MPa
OK
```
